Bloch oscillation frequency of an electron in a strong field

**Problem**

An electron moves in a perfect crystal that repeats every a = 0.50 nm along x. A static, uniform electric field F = 1.00 MV/cm = 1.0×10⁸ V/m points along +x.

(a) Show how the field changes the crystal momentum ħk.

(b) Find the frequency of the resulting periodic motion, first as a formula and then in THz.

(c) Find the distance the electron travels, if its band has width W = 1.062 eV.

(d) Estimate the chance per cycle that the electron leaves its band, if the next band lies Δ = 0.998 eV higher at the zone edge.

(e) Decide whether the oscillation would be visible in a wide-gap semiconductor such as SiC, with a scattering time of roughly 10 fs at high field.

The values of W and Δ belong to a model crystal with the potential V₀ cos(2πx/a), V₀ = 1.00 eV and the free electron mass m. They were computed numerically on a grid of 16 points per period and are not a band structure of SiC. A finer grid raises W to 1.066 eV and the travel distances in part (c) by 0.03 to 0.04 nm; Δ stays at 0.998 eV.

**Solution**

**Assumptions and signs.** The elementary charge e is positive and the electron has charge −e. The force on it is −eF, so its potential energy in the field is +eFx. F is the macroscopic field inside the crystal. In parts (a) to (d) nothing scatters the electron, and other electrons enter only through the fixed potential V(x). The Hamiltonian is

H = p²/(2m) + V(x) + eFx, with V(x + a) = V(x).

**(a) Motion of the crystal momentum**

Let S be the operator that shifts the argument of a wave function by one period:

Sψ(x) = ψ(x + a).

A Bloch state with wave number k satisfies Sψ = exp(ika) ψ. This is what k means, and it shows that k and k + 2π/a describe the same behaviour under translation, because exp(i2π) = 1.

Apply S to Hψ. The kinetic energy and V are unchanged by the shift, while eFx becomes eF(x + a). Hence

SH = (H + eFa)S.

Using this relation n times gives SHⁿ = (H + eFa)ⁿS. The exponential is a power series, so

S exp(−iHt/ħ) = exp[−i(H + eFa)t/ħ] S.

Let the electron start in a Bloch state with wave number k₀. At time t its state is ψ(t) = exp(−iHt/ħ)ψ(0), and

Sψ(t) = exp(−ieFat/ħ) exp(−iHt/ħ) Sψ(0)
= exp[i(k₀a − eFat/ħ)] ψ(t).

The state still has Bloch form, with the wave number

k(t) = k₀ − eFt/ħ, that is, ħ dk/dt = −eF.

The crystal momentum changes at the rate set by the external force alone. The crystal potential has not been neglected; it dropped out because it is periodic. This step does not even require the electron to stay in one band.

**(b) The frequency**

Since k and k + 2π/a are equivalent, the wave number is back at its starting point after the time T in which it has moved by 2π/a:

(eF/ħ)T = 2π/a.

Therefore

T = 2πħ/(eFa) = h/(eFa),

f = 1/T = eFa/h.

For this to be the period of the motion, the position must return too. Here the one-band assumption enters. Take a wave packet made of Bloch states from one band, with a narrow spread around k. Its energy in the crystal is E(k), and its field energy is eFx, where x is now its mean position. The total energy is conserved:

E(k) + eFx = constant.

The band energy E(k) repeats when k moves by 2π/a, so x repeats as well. Differentiating the conservation law with respect to time gives

(dE/dk)(dk/dt) + eF dx/dt = 0.

Inserting dk/dt = −eF/ħ and dividing by eF leaves

dx/dt = (1/ħ) dE/dk.

The electron speeds up near the bottom of the band, where E(k) curves upward. It slows down near the top, where E(k) curves downward, and stops at the zone edge, where the slope is zero. Beyond the edge the slope has the opposite sign and the electron moves back against the force. Physically, the crystal planes reflect the electron wave when half its wavelength equals the period. A constant force thus produces an oscillation instead of endless acceleration.

Now insert the numbers. The force is

eF = (1.602×10⁻¹⁹ C)(1.0×10⁸ V/m) = 1.602×10⁻¹¹ N.

The energy gained from the field over one period of the crystal is

eFa = (1.602×10⁻¹¹ N)(0.50×10⁻⁹ m) = 8.011×10⁻²¹ J.

Division by h gives

f = (8.011×10⁻²¹ J)/(6.626×10⁻³⁴ J s) = 1.209×10¹³ Hz = 12.09 THz.

The units agree: C·V is J, and J/(J s) is 1/s. The period is T = 82.7 fs, and the angular frequency is ω = 2πf = 7.60×10¹³ rad/s. Using ħ in place of h in f = eFa/h would give ω, which is larger than f by the factor 2π.

The formula contains neither the mass nor the band width. At a fixed period, doubling the field doubles f; at a fixed field, doubling the period does the same.

**The same result from energy levels.** Suppose ψ is a stationary state in the field, Hψ = Eψ. Rearranging SH = (H + eFa)S gives HS = SH − eFaS, so

H(Sψ) = SHψ − eFaSψ = (E − eFa)Sψ.

The shifted state is also stationary, with an energy lower by eFa. One band supplies one state per crystal cell, so it forms a ladder of levels with the step

eFa = hf = 50.0 meV.

A superposition of these levels repeats, apart from a common phase, when the phase difference eFaT/ħ between neighbours reaches 2π. This gives T = h/(eFa) again. The ladder is strict for an isolated band; coupling to other bands gives its levels a finite lifetime.

**A test without the one-band assumption.** The Schrödinger equation was solved numerically with the cosine potential and the field together, in a box of 100 periods. A packet of rms width 3 nm started near k = 0 in the lowest band. It first returned after 82.713 fs, equal to h/(eFa) to the digits shown, with a return probability of 0.99998. The mean spacing of the main levels in the packet was 50.000 meV.

Three further runs show what the period depends on:

• With V₀ raised to 2 eV, and a and F held fixed, the period stayed at 82.713 fs.

• With V₀ = 2 eV, a = 0.5 nm and F doubled to 2 MV/cm, it fell to 41.357 fs.

• With V₀ = 2 eV, F = 2 MV/cm and a reduced to 0.4 nm, it rose to 51.696 fs, which is 41.357 fs × 0.5/0.4.

**(c) The distance travelled**

Start the packet at rest at the band bottom, k = 0, and at position x₀. Energy conservation reads

E(k) + eFx = E(0) + eFx₀,

so

x − x₀ = −[E(k) − E(0)]/(eF).

The minus sign says that the electron first moves towards −x, along the force. The displacement is largest at the top of the band, where E(k) − E(0) = W:

L = W/(eF).

A field of 1 MV/cm changes the electron's potential energy by 0.1 eV per nm, hence

L = (1.062 eV)/(0.1 eV/nm) = 10.62 nm,

or about 21 crystal periods. The simulated packet travelled 10.58 nm. A deviation of this sign is expected: a packet with some spread in k never has all its components at the band bottom, or at the band top, at once. The change in its mean band energy is therefore slightly less than W. Averaging E(k) over the packet's spread in k shortens the path by about 0.06 nm, so the effect is large enough to explain the 0.04 nm, though it does not give that figure exactly.

A stronger field shortens the path, because the electron runs through the band's energy range over a smaller distance. The band shape also matters here: raising V₀ to 2 eV at fixed a and F narrowed the band and cut the simulated travel to 7.39 nm, while the period did not change.

**(d) Loss to the next band**

At the zone edge the next band is closest, and a fast passage can carry the electron across the gap. For a weak periodic potential the two bands near the edge come from two free-electron branches,

ε₁ = ħ²k²/(2m), ε₂ = ħ²(k + G)²/(2m), G = 2π/a.

They cross at k = −G/2 = −π/a, the edge that the electron reaches from k = 0. Their difference is

ε₁ − ε₂ = −(ħ²/2m)(2kG + G²) = −(ħ²G/m)(k + G/2).

With dk/dt = −eF/ħ it grows at the constant rate

α = ħGeF/m = 2πħeF/(ma).

The periodic potential couples the branches with strength Δ/2, because two equal levels coupled by Δ/2 split by Δ. Count time from the crossing, so that ε₁ − ε₂ = αt. Let A and B be the amplitudes on the two branches with their own energy phases removed, and let g = Δ/(2ħ). Then

dA/dt = −ig exp[iαt²/(2ħ)] B,
dB/dt = −ig exp[−iαt²/(2ħ)] A.

Differentiate the first equation and use both to remove B:

d²A/dt² = i(αt/ħ) dA/dt − g²A.

Far from the crossing, one solution varies slowly. Its second derivative is negligible, which leaves

(1/A) dA/dt = −iκ/t, κ = ħg²/α = Δ²/(4ħα),

with the solution A ∝ t^(−iκ). The other solution oscillates as exp[iαt²/(2ħ)]/t, apart from a slowly varying factor, and is absent at early times because the electron starts on branch 1.

To connect early and late times, let t be complex and follow a large semicircle t = R exp(iθ) through the upper half plane, from θ = π to θ = 0. On the first half of this path the oscillating solution would be the growing one, but its coefficient is zero. On the second half it is the decaying one, so even if it appears it cannot alter the coefficient of the slow solution. Therefore t^(−iκ) may be followed along the whole path. Its magnitude is exp(κθ), which falls from exp(πκ) to 1. Thus |A| is multiplied by exp(−πκ), and the probability of remaining on branch 1 is

P = exp(−2πκ) = exp[−πΔ²/(2ħα)].

This is the Landau–Zener formula. Remaining on the free-electron branch means crossing into the next band. Inserting α gives

P = exp[−πΔ² ma/(2ħ · 2πħeF)] = exp[−maΔ²/(4ħ²eF)].

For the model gap of 0.998 eV the formula gives about 8×10⁻⁸ per cycle. This gap is nearly as large as the band width, so the potential is not really weak and the result is only a rough estimate. The simulated return probability of 0.99998 separately limits the loss to about 2×10⁻⁵ per cycle. Band loss is therefore negligible. The gap enters squared in the exponent, and a narrow gap changes the picture. With V₀ = 0.30 eV, and a and F unchanged, the gap is 0.300 eV and the formula gives P = 0.229. The full simulation lost about 0.23 of the packet in one cycle. The two gaps can be compared by hand: ln 0.229 = −1.47, and multiplying by (0.998/0.300)² = 11.1 gives −16.3, the logarithm of about 8×10⁻⁸.

In the limit of a vanishing gap P tends to 1. The electron then ignores the crystal and accelerates freely, and the oscillation disappears although eFa/h still has a value.

**(e) Would it be seen?**

Let the electron scatter with a constant probability dt/τ in each short time dt. The unscattered fraction N obeys dN/dt = −N/τ, so N = exp(−t/τ). For τ = 10 fs, the fraction that completes one period is

exp(−82.7/10) = 2.6×10⁻⁴.

Equivalently,

ωτ = (7.60×10¹³ s⁻¹)(10×10⁻¹⁵ s) = 0.76.

A well-resolved oscillation needs ωτ well above 1, and ωτ = 1 would already require τ = 13.2 fs. In terms of levels, scattering blurs the ladder by about ħ/τ = 66 meV, more than its 50 meV step. With these numbers the electron does not oscillate at 12 THz in any visible way. On average it covers about 10/82.7 = 12 % of the zone before it is scattered.

A stronger field helps only up to a point. Hold τ at 10 fs and raise F to 3 MV/cm, roughly the breakdown field of the hexagonal polytypes 4H- and 6H-SiC. The period falls to 27.6 fs and ωτ rises to 2.3, but the fraction completing a cycle is still only exp(−2.76), about 6 %. Electrons that start together could then show at most a strongly damped oscillation.

**The model beside SiC.** The field of 1 MV/cm is about one third of that rough breakdown field, so it lies in a range that devices of the hexagonal polytypes use. Cubic 3C-SiC, with its smaller gap, breaks down at a markedly lower field, much closer to 1 MV/cm. The period of 0.5 nm is a reasonable atomic-scale length, but the effective period in SiC depends on the polytype and the field direction; a period of 0.75 nm, about half the repeat length of the 6H polytype along its hexagonal axis, would raise f by half, to 18.1 THz. Real devices clearly break the assumption that nothing scatters the electron. The ideal value eFa/h does not contain the scattering time, but a scattering time near 10 fs removes the visible oscillation. With much weaker scattering a damped oscillation would remain, and its frequency can lie somewhat below eFa/h. Real conduction bands may also have neighbours closer than the model's 1 eV, and part (d) shows how quickly the loss then grows.

Some other neglected effects can be estimated or described briefly:

• **Tunnelling from the valence band.** For a rough gap of 3.2 eV, as in 4H-SiC, the formula of part (d) gives about 10⁻⁷³ per cycle. Such a gap is outside the weak-potential regime, and the value depends strongly on the effective masses. The formula corresponds to a two-band model with a reduced electron–hole mass of about 0.27 m; for the same gap a reduced mass of 0.25 m gives about 10⁻⁷¹, and a much lighter one of 0.13 m about 10⁻⁵¹. The process still remains negligible here. It does not exclude breakdown by energetic carriers that ionize the crystal.

• **Temperature.** At 300 K, kT is 25.9 meV, small compared with W, so electrons in equilibrium before the field is applied start near the band bottom. In the model band, their thermal spread in k shortens the travel of their mean position by about 7 %. Temperature does not appear in f, but it affects τ.

• **Heating.** Take 10¹⁶ carriers per cm³ and a rough drift velocity of 10⁷ cm/s. The current density is 1.6×10⁴ A/cm², and the power density at 10⁶ V/cm is 1.6×10¹⁰ W/cm³. With a rough heat capacity of 2 J/(cm³ K), the crystal warms by 8 K per ns if no heat escapes. The field would have to be applied in short pulses.

• **Space charge.** If the charge of these carriers were uncompensated, it would change the field by about 0.2 % over the travel length, for a relative permittivity of roughly 10. The electron meets the full change only at its turning point. Compared with the value for the field at its starting point, the frequency would therefore shift by less, about 0.01 THz.

• **Anisotropic mass.** In a primitive crystal cell with one axis along the field and the others perpendicular to it, the argument of part (a) holds along the field direction. The cubic cell of 3C-SiC is not primitive: for a field along its edge, the period to use in the formula is half that edge. The mass then changes W and L but not f.

Even with weak scattering, a measurable current oscillation needs many electrons that start together. If their starting times are spread evenly over a period, their velocities average to a constant and the 12 THz signal cancels.

**Answer.** The ideal Bloch frequency is f = eFa/h = 12.09 THz, with a travel of 10.6 nm in the model band. With a scattering time of 10 fs the motion is interrupted long before one cycle is complete. The computed values are listed in the numerical output below.

Values computed for the example and the checks

```
elementary charge e = 1.602177e-19 C
Planck constant h = 6.626070e-34 J s
period a = 0.50 nm
field F = 1.00 MV/cm = 1.0e+08 V/m
energy step eFa = 8.0109e-21 J
energy step eFa = 50.00 meV
Bloch frequency f = 1.2090e+13 Hz = 12.09 THz
angular frequency = 7.596e+13 rad/s
Bloch period, formula = 82.713 fs
Bloch period, simulated = 82.713 fs
return probability, simulated = 0.99998
ladder step, simulated mean = 50.000 meV
model potential V0 = 1.00 eV
band width W = 1.062 eV
gap to next band = 0.998 eV
travel W/(eF) = 10.62 nm
travel, simulated = 10.58 nm
other cases: a (nm), F (MV/cm), V0 (eV): period (fs), travel (nm)
  0.5, 1.0, 2.0: 82.713, 7.39
  0.5, 2.0, 2.0: 41.357, 3.70
  0.4, 2.0, 2.0: 51.696, 7.49
rough scattering time = 10 fs
omega*tau = 0.76
tau for omega*tau = 1: 13.2 fs
survival over one period = 2.6e-04
level broadening hbar/tau = 66 meV
next-band loss per cycle, model gap = 8.0e-08
weak potential V0 = 0.30 eV, gap = 0.300 eV
  loss per cycle, formula = 0.229
  loss per cycle, simulated = 0.227
rough SiC gap = 3.2 eV
  log10 of tunnelling chance, rough = -73
rough breakdown field = 3 MV/cm
  F / breakdown field = 0.33
kT at 300 K = 25.9 meV
chosen carrier density = 1e+16 cm^-3
rough relative permittivity = 10
  field change over travel = 0.19 %
rough drift velocity = 1e+07 cm/s
rough heat capacity = 2 J/(cm^3 K)
  Joule heating rate = 8.0 K/ns
```
